# Why Localized Geminal Products Miss Dispersion, and How Response Restores It: a program that tests the result

```python
"""
Result under test: an antisymmetrized product of two strongly orthogonal
geminals, localized on two separated H2 molecules, has no dispersion energy
(no R^-6 term). Second-order coupling of the geminal responses restores it.

Symbols (Hartree atomic units):
  R      distance between molecular centres, along z; both bonds lie along x
  C      geminal matrix: amplitude for spin-up orbital i, spin-down orbital j
  D      spin-summed one-particle density matrix, 2 C C^T
  Theta  molecular quadrupole moment along the bond
  alpha  dipole polarizability;  C6 = -(coefficient of R^-6 in the energy)
'Product' means the geminal product; 'full CI' is exact in the same basis.
"""
import numpy as np
from scipy import constants
from scipy.linalg import block_diag
from scipy.optimize import minimize
from pyscf import gto, fci
from pyscf.fci import cistring

BOND = 1.4
P_EXPONENT = 0.25
BASIS = {"H": gto.basis.load("6-31g", "H") + [[1, [P_EXPONENT, 1.0]]]}


def molecule(centres):
    atoms = [["H", (s * BOND / 2, 0.0, z)] for z in centres for s in (-1, 1)]
    return gto.M(atom=atoms, basis=BASIS, unit="Bohr", verbose=0)


def transform(g, c):
    return np.einsum("pqrs,pa,qb,rc,sd->abcd", g, c, c, c, c, optimize=True)


def inverse_sqrt(s):
    w, v = np.linalg.eigh(s)
    return (v / np.sqrt(w)) @ v.T


def core(mol):
    return mol.intor("int1e_kin") + mol.intor("int1e_nuc")


def pair_hamiltonian(h, g):
    m = len(h)
    one = np.eye(m)
    return (np.kron(h, one) + np.kron(one, h)
            + g.transpose(0, 2, 1, 3).reshape(m * m, m * m))


def full_geminal(H, start=None):
    m = int(round(np.sqrt(len(H))))
    return np.linalg.eigh(H)[1][:, 0].reshape(m, m)


def pp_geminal(H, start):
    """Best geminal with two natural orbitals: C ~ u u^T - w w^T."""
    m = len(start)
    start = start * np.sign(np.trace(start))
    lam, vec = np.linalg.eigh(start)
    x = np.concatenate([np.sqrt(lam[-1]) * vec[:, -1],
                        np.sqrt(-lam[0]) * vec[:, 0]])

    def energy_gradient(x):
        u, w = x[:m], x[m:]
        c = (np.outer(u, u) - np.outer(w, w)).ravel()
        norm = c @ c
        hc = H @ c
        e = c @ hc / norm
        G = (2 * (hc - e * c) / norm).reshape(m, m)
        G = (G + G.T) / 2
        return e, np.concatenate([2 * G @ u, -2 * G @ w])

    if np.abs(energy_gradient(x)[1]).max() > 1e-3:
        x = minimize(energy_gradient, x, jac=True, method="BFGS",
                     options={"gtol": 1e-6, "maxiter": 1000}).x
    step = 1e-4
    for _ in range(5):      # Newton steps; pinv removes redundant directions
        hess = np.array([(energy_gradient(x + step * e)[1]
                          - energy_gradient(x - step * e)[1]) / (2 * step)
                         for e in np.eye(2 * m)])
        x = x - np.linalg.pinv((hess + hess.T) / 2, rcond=1e-5) \
            @ energy_gradient(x)[1]
    assert np.abs(energy_gradient(x)[1]).max() < 1e-9
    C = np.outer(x[:m], x[:m]) - np.outer(x[m:], x[m:])
    return C / np.linalg.norm(C)


# ---------------------------------------------------------------- monomer
mono = molecule([0.0])
n = mono.nao
A, B = slice(0, n), slice(n, 2 * n)
orb = inverse_sqrt(mono.intor("int1e_ovlp"))
h0 = orb.T @ core(mono) @ orb
g0 = transform(mono.intor("int2e"), orb)
C0 = full_geminal(pair_hamiltonian(h0, g0))
D0 = 2 * C0 @ C0.T
fock = (h0 + np.einsum("abcd,cd->ab", g0, D0)
        - 0.5 * np.einsum("adcb,cd->ab", g0, D0))
orb = orb @ np.linalg.eigh(fock)[1]
h0 = orb.T @ core(mono) @ orb
g0 = transform(mono.intor("int2e"), orb)
H0 = pair_hamiltonian(h0, g0)
levels, states = np.linalg.eigh(H0)
C0 = states[:, 0].reshape(n, n)
D0 = 2 * C0 @ C0.T
E_mono = levels[0] + mono.energy_nuc()
occupations = np.sort(2 * np.linalg.eigvalsh(C0) ** 2)[::-1]
C0_pp = pp_geminal(H0, C0)
E_mono_pp = C0_pp.ravel() @ H0 @ C0_pp.ravel() + mono.energy_nuc()
assert E_mono_pp > E_mono

dip = np.array([orb.T @ d @ orb for d in mono.intor("int1e_r")])
rr = mono.intor("int1e_rr").reshape(3, 3, n, n)
D_ao = orb @ D0 @ orb.T
second = [np.sum(D_ao * rr[k, k]) for k in range(3)]
Theta = 2 * (BOND / 2) ** 2 - (second[0] - 0.5 * (second[1] + second[2]))

# Excitation energies, transition densities and transition dipoles
omega = levels[1:] - levels[0]
excited = states[:, 1:].T.reshape(-1, n, n)
gamma = (np.einsum("aj,nbj->nab", C0, excited)
         + np.einsum("ia,nib->nab", C0, excited))
d = np.einsum("nab,kab->kn", gamma, dip)


def alpha(freq):
    return np.sum(2 * omega * d ** 2 / (omega ** 2 + freq ** 2), axis=1)


alpha0 = alpha(0.0)
field = 1e-3
for k in range(3):          # finite-field check of the response
    e_f = [np.linalg.eigvalsh(pair_hamiltonian(h0 + s * field * dip[k], g0))[0]
           for s in (1, -1)]
    alpha_field = -(sum(e_f) - 2 * levels[0]) / field ** 2
    assert abs(alpha_field / alpha0[k] - 1) < 1e-3

t, wt = np.polynomial.legendre.leggauss(60)
freqs, wfreq = (1 + t) / (1 - t), 2 * wt / (1 - t) ** 2
al = np.array([alpha(f) for f in freqs])
C6 = wfreq @ (al ** 2 @ np.array([1.0, 1.0, 4.0])) / (2 * np.pi)
C6_iso = 3 / np.pi * (wfreq @ al.mean(axis=1) ** 2)
pair_gap = omega[:, None] + omega[None, :]
C6_sum = sum(f * np.sum(np.outer(d[k], d[k]) ** 2 / pair_gap)
             for k, f in enumerate((1, 1, 4)))
assert abs(C6 / C6_sum - 1) < 1e-6


# ------------------------------------------------------------------ dimer
def dimer(R):
    mol = molecule([0.0, R])
    c = block_diag(orb, orb)
    c = c @ inverse_sqrt(c.T @ mol.intor("int1e_ovlp") @ c)
    return (c.T @ core(mol) @ c, transform(mol.intor("int2e"), c),
            mol.energy_nuc())


def dressed(h, g, C_other, own, other):
    D = 2 * C_other @ C_other.T
    return (h[own, own] + np.einsum("abcd,cd->ab", g[own, own, other, other], D)
            - 0.5 * np.einsum("adcb,cd->ab", g[own, other, other, own], D))


def product_energy(h, g, e_nuc, CA, CB):
    HA = pair_hamiltonian(dressed(h, g, CB, A, B), g[A, A, A, A])
    HB = pair_hamiltonian(h[B, B], g[B, B, B, B])
    return CA.ravel() @ HA @ CA.ravel() + CB.ravel() @ HB @ CB.ravel() + e_nuc


def relax(h, g, C_start, solver):
    CA, CB = C_start.copy(), C_start.copy()
    for _ in range(4):
        CA = solver(pair_hamiltonian(dressed(h, g, CB, A, B),
                                     g[A, A, A, A]), CA)
        CB = solver(pair_hamiltonian(dressed(h, g, CA, B, A),
                                     g[B, B, B, B]), CB)
    return CA, CB


def electrostatics(R):
    """Coulomb energy of the two unperturbed charge distributions."""
    mol = molecule([0.0, R])
    g = mol.intor("int2e")[A, A, B, B]
    e = np.einsum("ab,abcd,cd->", D_ao, g, D_ao, optimize=True)
    xyz = mol.atom_coords()
    for atom in range(4):
        with mol.with_rinv_origin(xyz[atom]):
            v = mol.intor("int1e_rinv")
        block = B if atom < 2 else A
        e -= np.sum(D_ao * v[block, block])
    return e + sum(1 / np.linalg.norm(xyz[a] - xyz[b])
                   for a in (0, 1) for b in (2, 3))


def extrapolate(R, energy, power):
    """Leading coefficient of R^-power, with two corrections in 1/R^2."""
    R = np.array(R)
    return np.linalg.solve(np.vander(1 / R ** 2, increasing=True),
                           R ** power * np.array(energy))[0]


norb, nelec = 2 * n, (2, 2)
address = np.array([[cistring.str2addr(norb, 2, (1 << i) | (1 << (n + k)))
                     for k in range(n)] for i in range(n)])
n_strings = norb * (norb - 1) // 2
ci_solver = fci.direct_spin1.FCI()
ci_solver.verbose = 0


def product_vector(CA, CB):
    v = np.zeros((n_strings, n_strings))
    v[address[:, :, None, None], address[None, None, :, :]] = \
        np.einsum("ij,kl->ikjl", CA, CB)
    return v


def dipole_covariance(v):
    dm1, dm2 = ci_solver.make_rdm12(v, norb, nelec)
    z = dip[2]
    joint = np.einsum("ab,abcd,cd->", z, dm2[A, A, B, B], z, optimize=True)
    return joint - np.sum(z * dm1[A, A]) * np.sum(z * dm1[B, B])


distances = [14.0, 16.0, 20.0]
rows, pp_relaxation = [], []
for R in distances:
    h, g, e_nuc = dimer(R)
    CA, CB = relax(h, g, C0, full_geminal)
    e_frozen = product_energy(h, g, e_nuc, C0, C0)
    e_product = product_energy(h, g, e_nuc, CA, CB)
    e_el = electrostatics(R)
    assert abs(e_frozen - 2 * E_mono - e_el) < 1e-11

    vector = product_vector(CA, CB)
    h2e = ci_solver.absorb_h1e(h, g, norb, nelec, 0.5)
    expectation = np.sum(vector * ci_solver.contract_2e(
        h2e, vector, norb, nelec).reshape(vector.shape)) + e_nuc
    assert abs(expectation - e_product) < 1e-11

    e_ci, ci = ci_solver.kernel(h, g, norb, nelec, ci0=vector, tol=1e-12,
                                max_cycle=100)
    ci = np.asarray(ci).reshape(vector.shape)
    residual = ci_solver.contract_2e(h2e, ci, norb, nelec).reshape(ci.shape)
    residual = np.linalg.norm(residual - e_ci * ci)
    assert residual < 2e-6      # energy error is of order residual squared
    e_ci += e_nuc

    # Response repair: simultaneous excitation of both geminals
    flat = gamma.reshape(len(omega), -1)
    V = flat @ g[A, A, B, B].reshape(n * n, n * n) @ flat.T
    e_disp = -np.sum(V ** 2 / pair_gap)
    assert abs((e_ci - e_product) / e_disp - 1) < 5e-3

    overlap = np.sum(ci * vector)
    weight = np.linalg.norm(ci - overlap * vector) ** 2
    weight_pt = np.sum((V / pair_gap) ** 2)
    assert abs(weight / weight_pt - 1) < 0.02
    if R == distances[0]:
        cov_product = dipole_covariance(vector)
        cov_ci = dipole_covariance(ci)
        cov_pt = -2 * np.sum(V * np.outer(d[2], d[2]) / pair_gap)
        assert abs(cov_product) < 1e-10
        assert abs(cov_ci / cov_pt - 1) < 0.02

    PA, PB = relax(h, g, C0_pp, pp_geminal)
    pp_relaxation.append(product_energy(h, g, e_nuc, PA, PB)
                         - product_energy(h, g, e_nuc, C0_pp, C0_pp))
    rows.append([e_el, e_product - e_frozen, e_product - 2 * E_mono,
                 e_ci - 2 * E_mono, e_ci - e_product, e_disp, weight])
rows = np.array(rows)

# Unperturbed charge clouds: fit powers R^-5 ... R^-9, R^-6 allowed
R_fit = np.array([14.0, 16.0, 18.0, 20.0, 23.0, 26.0])
scale = R_fit[0]
fit = np.polyfit(scale / R_fit,
                 R_fit ** 5 * np.array([electrostatics(R) for R in R_fit]), 4)
a5, a6 = fit[-1], fit[-2] * scale
a5_formula = 9 / 4 * Theta ** 2
assert abs(a5 / a5_formula - 1) < 5e-3
assert abs(a6) < 0.01 * C6

# Relaxation is induction, of order R^-8
c8 = extrapolate(distances, rows[:, 1], 8)
c8_formula = -9 / 4 * alpha0[2] * Theta ** 2
assert abs(c8 / c8_formula - 1) < 0.02
pp_power = -np.log(pp_relaxation[1] / pp_relaxation[0]) \
    / np.log(distances[1] / distances[0])
assert 7.5 < pp_power < 8.8

# Energy missing from the product: its R^-6 coefficient is the response C6
C6_ci = -extrapolate(distances, rows[:, 4], 6)
assert abs(C6_ci / C6 - 1) < 0.01

# ----------------------------------------------------------------- output
micro = 1e6
to_ev = constants.value("Hartree energy in eV")
print(f"H2 bond length: {BOND:.2f} bohr; added p exponent: {P_EXPONENT:.2f} bohr^-2")
print(f"orbitals per molecule: {n}; full CI determinants: {n_strings**2}")
print(f"H2 energy, full geminal: {E_mono:.6f} hartree")
print(f"H2 energy, perfect pairing: {E_mono_pp:.6f} hartree")
print("largest natural occupations:", np.round(occupations[:4], 5))
print(f"quadrupole moment Theta: {Theta:.5f} a.u.")
print("static alpha xx, yy, zz:", np.round(alpha0, 4), "a.u.")
print(f"R^-5 coefficient, fit: {a5:.5f} a.u.; 9/4 Theta^2: {a5_formula:.5f} a.u.")
print(f"R^-6 coefficient of electrostatics, fit: {a6:.4f} a.u.")
print(f"R^-8 coefficient of relaxation: {c8:.4f} a.u.")
print(f"R^-8 coefficient from induction formula: {c8_formula:.4f} a.u.")
print(f"perfect-pairing relaxation, local power of 1/R: {pp_power:.3f}")
for R, row, pp in zip(distances, rows, pp_relaxation):
    print(f"R = {R:.0f} bohr, energies in microhartree:")
    print(f"  electrostatics: {row[0]*micro:.6f}")
    print(f"  relaxation, full geminal: {row[1]*micro:.6f}")
    print(f"  relaxation, perfect pairing: {pp*micro:.6f}")
    print(f"  product interaction energy: {row[2]*micro:.6f}")
    print(f"  full CI interaction energy: {row[3]*micro:.6f}")
    print(f"  full CI minus product: {row[4]*micro:.6f}")
    print(f"  response dispersion energy: {row[5]*micro:.6f}")
    print(f"  product plus response: {(row[2]+row[5])*micro:.6f}")
    print(f"  R^6 x relaxation: {R**6*row[1]:.5f} a.u.")
    print(f"  R^6 x (full CI - product): {R**6*row[4]:.4f} a.u.")
    print(f"  weight of CI vector outside product: {row[6]:.3e}")
print(f"dipole covariance at R = {distances[0]:.0f} bohr, in bohr^2:")
print(f"  product below 1e-10: {abs(cov_product) < 1e-10}")
print(f"  full CI: {cov_ci:.4e}; first-order response: {cov_pt:.4e}")
print(f"C6, this orientation, from response: {C6:.4f} a.u.")
print(f"C6, this orientation, from full CI minus product: {C6_ci:.4f} a.u.")
print(f"C6, orientation average, from response: {C6_iso:.4f} a.u.")
print(f"response dispersion at R = {distances[0]:.0f} bohr: "
      f"{rows[0, 5]*to_ev*micro:.3f} microelectronvolt")
print("every check passed")
```

Running it gives:

```
H2 bond length: 1.40 bohr; added p exponent: 0.25 bohr^-2
orbitals per molecule: 10; full CI determinants: 36100
H2 energy, full geminal: -1.158863 hartree
H2 energy, perfect pairing: -1.147874 hartree
largest natural occupations: [1.96599 0.02207 0.00496 0.00326]
quadrupole moment Theta: 0.45021 a.u.
static alpha xx, yy, zz: [6.0485 3.6957 3.6957] a.u.
R^-5 coefficient, fit: 0.45604 a.u.; 9/4 Theta^2: 0.45604 a.u.
R^-6 coefficient of electrostatics, fit: 0.0000 a.u.
R^-8 coefficient of relaxation: -1.6857 a.u.
R^-8 coefficient from induction formula: -1.6854 a.u.
perfect-pairing relaxation, local power of 1/R: 7.996
R = 14 bohr, energies in microhartree:
  electrostatics: 0.836864
  relaxation, full geminal: -0.001141
  relaxation, perfect pairing: -0.001085
  product interaction energy: 0.835723
  full CI interaction energy: -0.350104
  full CI minus product: -1.185827
  response dispersion energy: -1.185946
  product plus response: -0.350222
  R^6 x relaxation: -0.00859 a.u.
  R^6 x (full CI - product): -8.9287 a.u.
  weight of CI vector outside product: 8.770e-07
R = 16 bohr, energies in microhartree:
  electrostatics: 0.430556
  relaxation, full geminal: -0.000392
  relaxation, perfect pairing: -0.000373
  product interaction energy: 0.430164
  full CI interaction energy: -0.099862
  full CI minus product: -0.530026
  response dispersion energy: -0.530053
  product plus response: -0.099890
  R^6 x relaxation: -0.00658 a.u.
  R^6 x (full CI - product): -8.8924 a.u.
  weight of CI vector outside product: 3.925e-07
R = 20 bohr, energies in microhartree:
  electrostatics: 0.141596
  relaxation, full geminal: -0.000066
  relaxation, perfect pairing: -0.000063
  product interaction energy: 0.141530
  full CI interaction energy: 0.003250
  full CI minus product: -0.138280
  response dispersion energy: -0.138283
  product plus response: 0.003248
  R^6 x relaxation: -0.00421 a.u.
  R^6 x (full CI - product): -8.8499 a.u.
  weight of CI vector outside product: 1.025e-07
dipole covariance at R = 14 bohr, in bohr^2:
  product below 1e-10: True
  full CI: 1.8100e-03; first-order response: 1.8102e-03
C6, this orientation, from response: 8.7756 a.u.
C6, this orientation, from full CI minus product: 8.7754 a.u.
C6, orientation average, from response: 9.7077 a.u.
response dispersion at R = 14 bohr: -32.271 microelectronvolt
every check passed
```
